# Mazur bound and ballistic transport in the Toda chain

**The statement under comment.** The long-time average of a current autocorrelation is at least $\sum_n\langle JQ_n\rangle^2/\langle Q_n^2\rangle$, summed over mutually orthogonal conserved charges. In the Toda chain, momentum contributes $k_BTP^2/m$ per site. Once that is removed, the charge $Q_3$ leaves a positive Drude weight, and $\kappa\sim N$.

**On "the Toda chain".** Take a classical ring of $N\ge 3$ sites with momenta $p_n$, bond lengths $r_n$ and bond energy $(g/b)e^{-br_n}$. Bond $n$ joins sites $n$ and $n+1$ and pushes them apart with force $y_n=g\,e^{-br_n}$, so

$$\dot p_n=y_{n-1}-y_n,\qquad \dot y_n=-\frac{b}{m}\,y_n(p_{n+1}-p_n).$$

With site energy $p_n^2/2m+y_n/b$, the total energy current is $J=\sum_n p_ny_{n-1}/m$. The averages are canonical at temperature $T$ and pressure $P$, with zero mean momentum. The $p_n$ are then independent Gaussians of variance $mk_BT$. The weight $e^{-(y/b+Pr)/k_BT}\,dr$ makes each $y_n/(bk_BT)$ an independent gamma variable of shape $k=P/(bk_BT)$. Hence $\langle y\rangle=P$ and $\mathrm{var}\,y=bPk_BT$.

**On "low temperature": low compared with what?** The amplitude $g$ disappears when the origin of $r$ is shifted. The four quantities $m,b,P,k_BT$ contain three dimensions and leave one ratio,

$$\theta=\frac{bk_BT}{P}=\frac1k .$$

The relative force fluctuation is $\sqrt\theta$, so the harmonic limit is $\theta\to0$. The bond stiffness there is $bP$, which sets the rate $\omega_0=\sqrt{bP/m}$. Any Drude weight per site has the form $(k_BTP^2/m)\,\Phi(\theta)$.

**On "momentum".** For $Q_1=\sum p_n$, $\langle JQ_1\rangle=Nk_BTP$ and $\langle Q_1^2\rangle=Nmk_BT$. The contribution per site is $D_1=k_BTP^2/m$. Removing it means using $\tilde J=J-PQ_1/m=\sum p_n(y_{n-1}-P)/m$. Let $C(t)=\langle\tilde J(t)\tilde J(0)\rangle/N$, with long-time average $D$. Its initial value is $C(0)=\theta D_1=(k_BT\omega_0)^2$.

**On "the charge $Q_3$".** The conserved charge is

$$Q_3=\sum_n\Big[p_n^3+\frac{3m}{b}\,p_n(y_{n-1}+y_n)\Big].$$

It overlaps with $Q_1$, so it must be orthogonalised before it enters the sum. Measure $p$ in $\sqrt{mk_BT}$ and $y$ in $bk_BT$. Then, per site,

- $\langle Q_3Q_1\rangle=3+6k$ and $\langle Q_3^2\rangle=15+54k+36k^2$;
- the part $\tilde Q_3$ orthogonal to $Q_1$ has squared norm $15+54k+36k^2-(3+6k)^2=6+18k$;
- its overlap with the current is $6k+6k^2-k(3+6k)=3k$.

The ratio $9k^2/(6+18k)$, with units restored, gives

$$D\ \ge\ D_3=\frac{k_BTP^2}{m}\,\frac{3\theta}{2(3+\theta)} .$$

**On "at least": how much more could there be?** Split the current into a symmetric part and a remainder:

$$\tilde J=A+\dot B,\qquad A=\sum_n\frac{p_n(y_{n-1}+y_n-2P)}{2m},\qquad B=\sum_n\frac{p_n^2}{4m}.$$

The time average of $\dot B$ is $[B(t)-B(0)]/t$, which vanishes in mean square as $t\to\infty$. Time averaging cannot increase the variance of $A$, so $D\le\langle A^2\rangle/N=\theta D_1/2$. Therefore

$$\frac{3}{2(3+\theta)}\ \le\ \frac{D}{C(0)}\ \le\ \frac12 .$$

The two sides differ by the factor $1+\theta/3$. In the harmonic limit they meet, and $Q_3$ supplies the whole leading Drude weight $(k_BT\omega_0)^2/2$.

**On the two regimes.** Expanding $D_3$ gives

$$D_3=\frac{bP(k_BT)^2}{2m}\Big(1-\frac\theta3+\dots\Big)\ \ (\theta\ll1),\qquad D_3=\frac{3k_BTP^2}{2m}\Big(1-\frac3\theta+\dots\Big)\ \ (\theta\gg1).$$

The leading terms cross at $\theta=3$. With the other parameters fixed:

| Parameter | Small side of $D_3$ | Large side of $D_3$ | Crossover |
|---|---|---|---|
| $T$ | $\propto T^2$ | $\propto T$ | $k_BT=3P/b$ |
| $P$ | $\propto P^2$ | $\propto P$ | $P=bk_BT/3$ |
| $b$ | $\propto b$ | independent of $b$ | $b=3P/k_BT$ |
| $m$ | $\propto 1/m$ | $\propto 1/m$ | none |

A second crossover, $D_3=D_1$, lies at $\theta=6$; below it the momentum term is the larger. For $\theta\gg1$ the lower bound on $D/C(0)$ falls as $3/(2\theta)$. This describes the bound and does not show that $D/C(0)$ itself falls.

**On "so $\kappa\sim N$".** A plateau in $C$ makes the Green–Kubo integral diverge, so a cut-off must be stated. Define

$$\kappa(t)=\frac1{k_BT^2}\int_0^t\Big(1-\frac st\Big)C(s)\,ds=\frac{1}{2Nk_BT^2\,t}\Big\langle\Big(\int_0^t\tilde J\,ds\Big)^2\Big\rangle .$$

This is heat flow divided by the temperature drop per site. Let $\kappa_N=\kappa(t_N)$ with $t_N=N/\omega_0$, the time a long harmonic wave needs to cross $N$ sites.

*Lower side.* The component of $\tilde J$ along $\tilde Q_3$ is constant in time, and the rest adds a non-negative variance. Hence $\kappa(t)\ge D_3t/(2k_BT^2)$ at every $t$.

*Upper side.* Divided by $\sqrt N$, the root-mean-square of $\int_0^tA\,ds$ is at most $k_BT\omega_0t/\sqrt2$. That of $B(t)-B(0)$ is at most $k_BT/\sqrt2$. Adding them by the triangle inequality and inserting $t_N$ gives

$$\frac{k_B\omega_0N}{4}\,\frac{3}{3+\theta}\ \le\ \kappa_N\ \le\ \frac{k_B\omega_0(N+1)^2}{4N}.$$

At fixed $\theta$ both sides grow linearly in $N$ for large $N$. When $\theta\to0$ and $N\to\infty$, $\kappa_N/N\to k_B\omega_0/4$, which does not depend on temperature at fixed $b$, $P$ and $m$.

**On short and long times.** In the harmonic limit $A$ is conserved, and $\dot B$ supplies all the time dependence. The modes have frequencies $2\omega_0\sin(\pi j/N)$, $j=0,\dots,N-1$. Gaussian averaging of $B(t)B(0)$, differentiated twice, gives with $\tau=\omega_0t$

$$\frac{C}{C(0)}=\frac12+\frac1N\sum_j\sin^2\frac{\pi j}{N}\,\cos\Big(4\tau\sin\frac{\pi j}{N}\Big).$$

Integration yields

$$\frac{\kappa(t)}{k_B\omega_0}=\frac\tau4+\frac{1-S(\tau)}{16\tau},\qquad S=\frac1N\sum_j\cos\Big(4\tau\sin\frac{\pi j}{N}\Big).$$

For $\tau\ll1$ this is $(\tau/2)(1-\tau^2/2+\dots)$. For $\tau\gg1$ it is $\tau/4$ with a relative excess of at most $1/(2\tau^2)$, because $|S|\le1$. The two correction measures are equal at $\tau=1$, which places the crossover between the slopes $1/2$ and $1/4$ at $t\approx1/\omega_0$.

**On numbers near the harmonic limit.** Consider a model chain at 300 K with 1000 sites and assumed parameters $m=$ 180 amu, $b=$ 1 Å⁻¹ and $P=$ 1 eV/Å.

| Quantity | Model value |
|---|---|
| $\theta$ | 0.0259 |
| $\omega_0$ | 7.32 × 10¹² s⁻¹ |
| largest harmonic phonon quantum, $2\hbar\omega_0/k_BT$ | 0.373 |
| $D_1/D_3$ | 78.0 |
| lower bound on $D/C(0)$ | 0.4957 |
| $t_N$ | 137 ps |
| lower bound on $\kappa_N$ | 2.505 × 10⁻⁸ W/K |
| upper bound on $\kappa_N$ | 2.532 × 10⁻⁸ W/K |
| temperature at which $\theta=3$ | 3.48 × 10⁴ K |

The largest phonon quantum is below $k_BT$. The upper bound on $\kappa_N$ exceeds the lower one by 1.1 percent. Leaving the momentum term in the current would raise the lower bound on the Drude weight by the factor $1+D_1/D_3=$ 79.0.